# Gauging a time-dependent lead voltage into a phase on the contact hopping: test program

```python
# RESULT UNDER TEST
# A uniform electron potential energy U(t) = -e V(t) on a whole lead L can be
# removed if the hop from the dot INTO the lead is multiplied by exp(i phi(t)),
#     phi(t) = (1/hbar) * integral from 0 to t of U = -(e/hbar) * integral of V.
# The initial state is unchanged, and so are lead occupation and current.
# Symbols: N_L = electron number in the lead, J = hopping inside the leads,
# Jc = contact hopping, W = exp(i phi N_L) = the gauge transformation.
# Units inside the program: meV, ps, mV, nm; currents are printed in nA.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import jv

hbar = sc.hbar / sc.e * 1e15            # meV ps
nA_per_rate = sc.e * 1e12 * 1e9         # one electron per ps, in nA

# ---- parameters: rough typical values for a gate-defined GaAs dot ----
mass_ratio, permittivity = 0.067, 12.9
spacing = 15.0                          # nm, grid of the lead
temperature = 1.0                       # K
frequency = 0.1                         # THz
V_dc, V_ac = 0.3, 0.5                   # mV
Jc, dot_level = 0.5, 0.2                # meV
dot_radius = 50.0                       # nm
n_lead = 60
mass = mass_ratio * sc.m_e
J = sc.hbar**2 / (2 * mass * (spacing * 1e-9)**2) / sc.e * 1e3
kT = sc.k * temperature / sc.e * 1e3
omega = 2 * np.pi * frequency
alpha = V_ac / (hbar * omega)
dt, n_steps = 0.00625, 2400
n_sites, dot = 2 * n_lead + 1, n_lead


def voltage(t):
    return V_dc + V_ac * np.cos(omega * t)


def phi(t):
    return -(V_dc * t + V_ac * np.sin(omega * t) / omega) / hbar


for t_check in (1.3, 6.1, 13.7):
    integral = quad(lambda s: -voltage(s) / hbar, 0, t_check)[0]
    assert abs(integral - phi(t_check)) < 1e-9

# ---- chain: left lead, dot, right lead ----
hops = np.full(n_sites - 1, -J, dtype=complex)
hops[dot - 1] = hops[dot] = -Jc
level = np.zeros(n_sites)
level[dot] = dot_level
in_left = np.zeros(n_sites)
in_left[:dot] = 1.0
h0 = np.diag(level) + np.diag(hops.real, 1) + np.diag(hops.real, -1)
energies, states = np.linalg.eigh(h0)
filling = 1 / (1 + np.exp(np.clip(energies / kT, -500, 500)))
kept = filling > 1e-9
psi_start = (states[:, kept] * np.sqrt(filling[kept])).astype(complex)


def run(psi, onsite, contact, t_start, steps):
    """Fourth-order Runge-Kutta; returns N_L, contact correlation, final psi."""
    pref = -1j / hbar

    def rhs(t, p):
        up = hops.copy()
        up[dot - 1] = contact(t)
        out = (pref * onsite(t))[:, None] * p
        out[:-1] += (pref * up)[:, None] * p[1:]
        out[1:] += (pref * up.conj())[:, None] * p[:-1]
        return out

    number = np.empty(steps + 1)
    pair = np.empty(steps + 1, dtype=complex)
    for k in range(steps + 1):
        left = psi[:dot]
        number[k] = np.vdot(left, left).real
        pair[k] = np.vdot(psi[dot - 1], psi[dot])
        if k == steps:
            break
        t = t_start + k * dt
        k1 = rhs(t, psi)
        k2 = rhs(t + dt / 2, psi + (dt / 2) * k1)
        k3 = rhs(t + dt / 2, psi + (dt / 2) * k2)
        k4 = rhs(t + dt, psi + dt * k3)
        psi = psi + (dt / 6) * (k1 + 2 * (k2 + k3) + k4)
    return number, pair, psi


def current(contact_values, pair):
    return 2 / hbar * np.imag(contact_values * pair) * nA_per_rate


def plain_contact(t):
    return -Jc


def phased_contact(t):
    return -Jc * np.exp(1j * phi(t))


times = dt * np.arange(n_steps + 1)
round_trip = n_lead * hbar / J
assert times[-1] < round_trip

# original problem: current from the definition e dN_L/dt
N_direct, pair_direct, _ = run(
    psi_start, lambda t: level - voltage(t) * in_left, plain_contact, 0, n_steps)
I_direct = np.full(n_steps + 1, np.nan)
I_direct[2:-2] = (N_direct[:-4] - 8 * N_direct[1:-3] + 8 * N_direct[3:-1]
                  - N_direct[4:]) / (12 * dt) * nA_per_rate
# transformed problem: no lead potential, phase on the contact
N_gauge, pair_gauge, _ = run(
    psi_start, lambda t: level, phased_contact, 0, n_steps)
I_gauge = current(phased_contact(times), pair_gauge)
I_no_phase = current(-Jc, pair_gauge)
inner = slice(2, -2)
peak = np.max(np.abs(I_direct[inner]))
gauge_error = np.max(np.abs(I_direct - I_gauge)[inner])
number_error = np.max(np.abs(N_direct - N_gauge))
bare_error = np.max(np.abs(I_direct - I_no_phase)[inner])
# tolerance: accumulated Runge-Kutta error at the band edges is about 1e-5
assert gauge_error < 1e-4 * peak
assert number_error < 1e-4
assert bare_error > 0.1 * peak

# ---- propagator of the isolated driven lead at its contact site ----
t1, t2 = 9.0, 10.0
unit = np.zeros((n_sites, 1), dtype=complex)
unit[dot - 1] = 1
_, _, moved = run(unit, lambda t: level - voltage(t) * in_left,
                  lambda t: 0.0, t1, round((t2 - t1) / dt))
e_lead, v_lead = np.linalg.eigh(h0[:dot, :dot])
g_static = np.sum(v_lead[-1]**2 * np.exp(-1j * e_lead * (t2 - t1) / hbar))
g_driven = moved[dot - 1, 0]
g_error = abs(g_driven - np.exp(-1j * (phi(t2) - phi(t1))) * g_static)
assert g_error < 1e-5
assert abs(g_driven - g_static) > 1e-3

# ---- sidebands of the contact phase ----
grid = np.arange(512) / 512 / frequency
ac_factor = np.exp(1j * (phi(grid) + V_dc * grid / hbar))
weights = {}
for n in range(-3, 4):
    amplitude = np.mean(ac_factor * np.exp(1j * n * omega * grid))
    assert abs(amplitude - jv(n, alpha)) < 1e-10
    weights[n] = abs(amplitude)**2

# ---- interacting electrons in Fock space: modes L1, L2, D, R ----
lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)


def annihilator(mode):
    out = np.eye(1)
    for m in range(4):
        out = np.kron(out, parity if m < mode else lower if m == mode else one)
    return out


L1, L2, D, R = [annihilator(m) for m in range(4)]
n1, n2, nd, nr = [c.T @ c for c in (L1, L2, D, R)]
N_L = n1 + n2
rest = -J * (L1.T @ L2 + L2.T @ L1) - Jc * (D.T @ R + R.T @ D)
rest = rest + dot_level * nd + 1.0 * n1 @ n2 + 0.7 * n2 @ nd
K = -Jc * L2.T @ D
P = 0.4 * L1.T @ L2.T
t_end = 3.7
rng = np.random.default_rng(5)
fock0 = rng.normal(size=16) + 1j * rng.normal(size=16)
fock0 /= np.linalg.norm(fock0)


def H_original(t, pairing):
    return rest + K + K.T + pairing * (P + P.T) - voltage(t) * N_L


def H_transformed(t, pairing, pair_charge=2, offset=0.0):
    angle = phi(t) + offset
    A = np.exp(1j * angle) * K
    A = A + pairing * np.exp(1j * pair_charge * angle) * P
    return rest + A + A.conj().T


def evolve(hamiltonian, start):
    sol = solve_ivp(lambda t, y: -1j / hbar * (hamiltonian(t) @ y), (0, t_end),
                    start, method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def occupations(y):
    return np.array([np.vdot(y, n @ y).real for n in (n1, n2, nd, nr)])


W_end = np.exp(1j * phi(t_end) * np.diag(N_L))
f_dir = evolve(lambda t: H_original(t, 0), fock0)
f_gau = evolve(lambda t: H_transformed(t, 0), fock0)
fock_error = np.linalg.norm(W_end * f_dir - f_gau)
assert fock_error < 1e-6
E_dir = np.vdot(f_dir, H_original(t_end, 0) @ f_dir).real
E_gau = np.vdot(f_gau, H_transformed(t_end, 0) @ f_gau).real
U_N = -voltage(t_end) * np.vdot(f_dir, N_L @ f_dir).real
assert abs(E_gau - (E_dir - U_N)) < 1e-6 and abs(U_N) > 1e-3

# another integration constant needs a rotated initial state
chi = 1.0
rotated = np.exp(1j * chi * np.diag(N_L)) * fock0
f_rot = evolve(lambda t: H_transformed(t, 0, offset=chi), rotated)
f_unrot = evolve(lambda t: H_transformed(t, 0, offset=chi), fock0)
rot_error = np.max(np.abs(occupations(f_rot) - occupations(f_dir)))
unrot_error = np.max(np.abs(occupations(f_unrot) - occupations(f_dir)))
assert rot_error < 1e-6 and unrot_error > 1e-3

# pairing in the lead must carry twice the phase
s_dir = evolve(lambda t: H_original(t, 1), fock0)
s_two = evolve(lambda t: H_transformed(t, 1, 2), fock0)
s_none = evolve(lambda t: H_transformed(t, 1, 0), fock0)
pair_ok = np.linalg.norm(W_end * s_dir - s_two)
pair_bad = np.linalg.norm(W_end * s_dir - s_none)
assert pair_ok < 1e-6 and pair_bad > 1e-2

# ---- size of neglected effects, for the same drive ----
last = times >= times[-1] - 1 / frequency - dt / 2
I_reference = current(-Jc, pair_direct)


def deviation(dc_profile, ac_profile):
    def onsite(t):
        return (level - V_dc * dc_profile
                - V_ac * np.cos(omega * t) * ac_profile)
    _, pair, _ = run(psi_start, onsite, plain_contact, 0, n_steps)
    change = current(-Jc, pair) - I_reference
    return np.sqrt(np.mean(change[last]**2) / np.mean(I_reference[last]**2))


edge = in_left.copy()
edge[dot - 3:dot] = [0.75, 0.5, 0.25]
edge_change = deviation(edge, edge)
leak = in_left.copy()
leak[dot] = 0.1
leak_change = deviation(leak, leak)
fermi_energy = 2 * J                    # from the band bottom, half filling
density = mass * fermi_energy * 1e-3 * sc.e / (np.pi * sc.hbar**2)
q_plasmon = ((omega * 1e12)**2 * 2 * permittivity * sc.epsilon_0 * mass
             / (density * sc.e**2))
distance = (dot - np.arange(n_sites)) * spacing * 1e-9
plasmon_change = deviation(in_left, in_left * np.cos(q_plasmon * distance))
# a potential that is not uniform is not removed by the single contact phase
assert edge_change > 10 * gauge_error / peak
capacitance = 8 * permittivity * sc.epsilon_0 * dot_radius * 1e-9
charging = sc.e / capacitance * 1e3
level_spacing = 2 * sc.hbar**2 / (mass * (dot_radius * 1e-9)**2) / sc.e * 1e3
v_grid = 2 * J * spacing / hbar
v_parabola = np.sqrt(2 * fermi_energy * 1e-3 * sc.e / mass) * 1e-3   # nm/ps

# ---- output ----
print(f"effective mass ratio (rough) {mass_ratio}")
print(f"relative permittivity (rough) {permittivity}")
print(f"grid spacing {spacing:.1f} nm, sites per lead {n_lead}")
print(f"lead hopping J {J:.3f} meV")
print(f"contact hopping Jc {Jc:.2f} meV, dot level {dot_level:.2f} meV")
print(f"level width per lead 2Jc^2/J {2 * Jc**2 / J:.3f} meV")
print(f"temperature {temperature:.1f} K, kT {kT:.4f} meV")
print(f"V_dc {V_dc:.2f} mV, V_ac {V_ac:.2f} mV")
print(f"frequency {frequency * 1e3:.0f} GHz, hbar*omega {hbar * omega:.4f} meV")
print(f"alpha = e V_ac/(hbar omega) {alpha:.4f}")
print(f"run time {times[-1]:.2f} ps, lead round trip {round_trip:.2f} ps")
print("t (ps), V (mV), phi (rad), I original (nA), I transformed (nA)")
for t_show in (2.5, 5.0, 7.5, 10.0, 12.5):
    k = round(t_show / dt)
    print(f"{t_show:5.1f} {voltage(t_show):7.3f} {phi(t_show):8.4f}"
          f" {I_direct[k]:9.4f} {I_gauge[k]:9.4f}")
mean_current = (N_direct[-1] - N_direct[last][0]) * frequency * nA_per_rate
print(f"mean current, last period {mean_current:.4f} nA")
print(f"peak current {peak:.3f} nA")
print(f"largest current difference {gauge_error:.1e} nA")
print(f"largest N_L difference {number_error:.1e} electrons")
print(f"current error if operator lacks phase {bare_error:.2f} nA")
print(f"lead propagator from {t1:.1f} to {t2:.1f} ps: size {abs(g_driven):.4f}")
print(f"its phase-rule error {g_error:.1e}")
for n in range(4):
    print(f"sideband weight n = +-{n}: {weights[n]:.4f}")
print(f"interacting test: time {t_end:.1f} ps, state error {fock_error:.1e}")
print(f"energy original {E_dir:.4f} meV, transformed {E_gau:.4f} meV")
print(f"U<N_L> {U_N:.4f} meV")
print(f"phase offset {chi:.1f} rad: occupation error, rotated {rot_error:.1e}")
print(f"same, initial state not rotated {unrot_error:.3f}")
print(f"pairing with doubled phase: state error {pair_ok:.1e}")
print(f"pairing with no phase: state error {pair_bad:.3f}")
print("NEGLECTED EFFECTS (rms current change over last period)")
print(f"potential falling over last 3 lead sites {100 * edge_change:.2f} %")
print(f"10 % of the drive leaking onto the dot {100 * leak_change:.2f} %")
print(f"plasmon standing wave in the lead {100 * plasmon_change:.2f} %")
print(f"lead sheet density {density * 1e-4:.2e} cm^-2")
print(f"plasmon wavelength {2 * np.pi / q_plasmon * 1e6:.1f} um")
print(f"lead length {n_lead * spacing * 1e-3:.2f} um")
print(f"dot radius {dot_radius:.0f} nm, charging energy {charging:.2f} meV")
print(f"dot level spacing {level_spacing:.2f} meV")
print(f"Fermi velocity, grid/parabolic band {v_grid / v_parabola:.3f}")
print("finished without a failed check")
```

Output:

```
effective mass ratio (rough) 0.067
relative permittivity (rough) 12.9
grid spacing 15.0 nm, sites per lead 60
lead hopping J 2.527 meV
contact hopping Jc 0.50 meV, dot level 0.20 meV
level width per lead 2Jc^2/J 0.198 meV
temperature 1.0 K, kT 0.0862 meV
V_dc 0.30 mV, V_ac 0.50 mV
frequency 100 GHz, hbar*omega 0.4136 meV
alpha = e V_ac/(hbar omega) 1.2090
run time 15.00 ps, lead round trip 15.63 ps
t (ps), V (mV), phi (rad), I original (nA), I transformed (nA)
  2.5   0.300  -2.3484    1.5366    1.5366
  5.0  -0.200  -2.2789   -7.3481   -7.3481
  7.5   0.300  -2.2094    6.2481    6.2482
 10.0   0.800  -4.5578    6.6848    6.6849
 12.5   0.300  -6.9062    1.6644    1.6644
mean current, last period 2.0203 nA
peak current 15.759 nA
largest current difference 1.0e-04 nA
largest N_L difference 2.2e-06 electrons
current error if operator lacks phase 43.40 nA
lead propagator from 9.0 to 10.0 ps: size 0.0461
its phase-rule error 1.8e-08
sideband weight n = +-0: 0.4444
sideband weight n = +-1: 0.2506
sideband weight n = +-2: 0.0261
sideband weight n = +-3: 0.0011
interacting test: time 3.7 ps, state error 8.9e-11
energy original 0.2003 meV, transformed 0.1499 meV
U<N_L> 0.0504 meV
phase offset 1.0 rad: occupation error, rotated 9.5e-12
same, initial state not rotated 0.034
pairing with doubled phase: state error 8.2e-11
pairing with no phase: state error 0.789
NEGLECTED EFFECTS (rms current change over last period)
potential falling over last 3 lead sites 18.95 %
10 % of the drive leaking onto the dot 14.40 %
plasmon standing wave in the lead 0.55 %
lead sheet density 1.41e+11 cm^-2
plasmon wavelength 41.5 um
lead length 0.90 um
dot radius 50 nm, charging energy 3.51 meV
dot level spacing 0.91 meV
Fermi velocity, grid/parabolic band 0.707
finished without a failed check
```
